# Why too-shallow gallium d states shrink the semilocal GaN gap

## What goes wrong

A semilocal calculation of GaN shows two errors together: the gap is too small, and the Ga 3d states lie too close to the valence band. Without a quantitative link between them, it is tempting to push the d states down until the gap looks right. That repairs the wrong part of the electronic structure, and quantities that depend on the d position inherit the damage.

The link is p-d repulsion. At the Brillouin-zone centre $\Gamma$ of zinc-blende GaN, the valence maximum, mainly N 2p, mixes with Ga 3d states below it and is pushed up. The conduction minimum does not take part, so the push closes the gap. A d level that is too shallow makes the push too large. The excess is real, but as long as the p-d coupling itself is unchanged and the valence maximum has little d character, it is only a small part of the total gap error. The two-level Hamiltonian below shows why.

Orbitals are taken as orthonormal, spin-orbit coupling is neglected and the geometry is held fixed.

## Why the d level is too shallow

An electron must not repel itself. Give one orbital of density $\rho$ the occupation $f$. Its Hartree self-energy is $f^2U/2$, where $U$ is the Coulomb integral of $\rho$ with itself, and the functional adds $E_{xc}[f\rho]$. The spurious shift of the level is the derivative of this sum at $f=1$:

$$
\Delta\varepsilon_{\rm self}=U+\left.\frac{dE_{xc}[f\rho]}{df}\right|_{f=1}.
$$

For a single electron the exact exchange-correlation potential cancels the Hartree potential, and the shift is zero. A semilocal functional cancels it incompletely.

The size was evaluated with PBE for two isolated model orbitals, a 2p orbital with exponent 2 and a 3d orbital with exponent 5 inverse bohr. Both have $m=0$ and hold one fully spin-polarized electron:

- 2p: $21.30-15.17=6.13$ eV
- 3d: $37.62-28.91=8.71$ eV

Both levels are too high, the compact 3d level by 2.6 eV more. This difference depends strongly on the shape assumed for the density: it is 2.0 eV for $d_{xy}$ against $p_z$ and 5.3 eV for spherically averaged densities, so its sign is more reliable than its size. Compactness matters: at half the exponent the 3d shift is 4.25 eV, less than that of the 2p orbital. A d shell is therefore placed too high relative to p states only if it is compact enough.

These are estimates of a mechanism, not corrections for GaN. They omit relaxation, screening and the other electrons. They also refer to localized orbitals, whereas the self-repulsion of a single Bloch state vanishes as the state spreads over a large crystal.

## Which states repel

Each Ga atom has four N neighbours along unit vectors $\mathbf n=(l,m,n)$, proportional to $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. At $\Gamma$ all Bloch phases equal one, so the hopping amplitudes of the four bonds simply add. Two sums are needed:

$$
\sum\mathbf n=0,\qquad \sum n_in_j=\tfrac43\delta_{ij}.
$$

**The conduction minimum.** This state consists of cation s and anion s. Describe a d orbital by its symmetric traceless tensor $Q$. Its hopping to an anion s orbital is proportional to $\mathbf n\cdot Q\mathbf n$, and the bond sum is $\frac43\,{\rm tr}\,Q=0$. On the cation itself, s and d have different tetrahedral symmetry and do not mix. The conduction minimum is thus free of d character at $\Gamma$. So is the deep N 2s-like state, even if it lies close to the d states in energy.

**The valence maximum.** Take $p_x$ and $d_{yz}$. Along a bond, their $\sigma$ components are $l$ and $\sqrt3\,mn$, with product $\sqrt3\,lmn$. For a unit vector $\mathbf e$ perpendicular to the bond, the $\pi$ components are $e_x$ and $m e_z+n e_y$. The two perpendicular directions satisfy $\sum e_ie_j=\delta_{ij}-n_in_j$, so

$$
\sum_{\mathbf e}e_x(me_z+ne_y)=m(-ln)+n(-lm)=-2lmn .
$$

All four bonds have $lmn=1/(3\sqrt3)$. Multiplying by four gives

$$
|V_{pd}|=\left|\frac43V_{pd\sigma}-\frac{8}{3\sqrt3}V_{pd\pi}\right|.
$$

The overall sign depends on the bond direction chosen, but only the square enters below. The same holds for $p_y$ with $d_{zx}$ and $p_z$ with $d_{xy}$. These three d orbitals form the $t_2$ set. The other two, the $e$ set, do not couple to p at $\Gamma$. The problem separates into three identical copies of one p-like state and one d state.

The p-like state also contains some cation p. If its anion amplitude is $a$, the coupling to use is $V=a|V_{pd}|$. Mixing of p and d orbitals on the same cation, which tetrahedral symmetry allows, is neglected here.

## The two-level Hamiltonian

Let $E_v$ be the valence maximum without p-d coupling, $E_d$ the d level, and $\Delta=E_v-E_d>0$. Then

$$
H=\begin{pmatrix}E_v&V\\V&E_d\end{pmatrix}.
$$

Measure the eigenvalue from $E_v$ by writing $E=E_v+x$. The condition $\det(H-E)=0$ becomes

$$
(-x)(-\Delta-x)-V^2=0\quad\Rightarrow\quad x^2+\Delta x-V^2=0 .
$$

The positive root is the upward push of the valence maximum:

$$
\delta=\sqrt{\frac{\Delta^2}{4}+V^2}-\frac{\Delta}{2},\qquad E_g=E_{g0}-\delta ,
$$

where $E_{g0}$ is the gap at $\Gamma$ without p-d coupling. The two roots sum to $-\Delta$, so the other is $-\Delta-\delta$. The separation of the coupled levels is

$$
D=\Delta+2\delta=\sqrt{\Delta^2+4V^2}.
$$

For $V\ll\Delta$, expanding the square root gives $\delta\simeq V^2/\Delta-V^4/\Delta^3$: a shallower d level means a smaller denominator and a larger push. In the opposite limit, $\Delta\to0$, the push tends to $V$ and the two states mix equally. The form $V^2/\Delta$ then fails, while the square root remains valid.

**Reading the push from a calculation.** The first row of the eigenvalue equation, $-\delta c_p+Vc_d=0$, gives $c_d/c_p=\delta/V$. The d weight of the valence maximum is therefore

$$
w=\frac{\delta^2}{\delta^2+V^2}.
$$

The quadratic equation gives $V^2=\delta(\delta+\Delta)$. Inserting this and cancelling one factor $\delta$,

$$
w=\frac{\delta}{2\delta+\Delta}=\frac{\delta}{D}\quad\Rightarrow\quad \delta=wD .
$$

## How much gap the d-level error costs

Since $\sqrt{\Delta^2/4+V^2}=D/2$, differentiation at fixed $V$ gives

$$
\frac{d\delta}{d\Delta}=\frac{\Delta}{2D}-\frac12=-\frac{D-\Delta}{2D}=-\frac{\delta}{D}=-w .
$$

Raising $E_d$ lowers $\Delta$ by the same amount, hence

$$
\frac{dE_g}{dE_d}=-w .
$$

The valence maximum follows the d level only to the extent that it is d-like. This is why an error of several eV in the d position becomes a much smaller error in the gap.

For a finite error $s$, the extra gap loss $L$ is the integral of $w$ over the d-level shift. Because $w=\frac12(1-\Delta/D)$ grows as $\Delta$ decreases, the end points bound the integral:

$$
w_{\rm deep}\,s<L<w_{\rm shallow}\,s .
$$

This puts the gap problem in proportion. As rough sizes, semilocal functionals place the Ga 3d states about 3 eV too high and miss more than 1 eV of the GaN gap. For the d-level error alone to cost 1 eV at fixed $V$, the upper bound would require $w_{\rm shallow}>1/3$. With the d states more than 10 eV below the valence maximum, such a weight would mean a total push $\delta=wD$ of more than 3 eV, about as large as the GaN gap itself. So large a push is not expected, but the actual weight should be read from the calculation.

**A second channel.** A d orbital that is too weakly bound may also spread out and couple more strongly. Differentiating $\delta$ with respect to $V$ gives

$$
\frac{d\delta}{dV}=\frac{2V}{D}=2\sqrt{w(1-w)},
$$

where the last form uses $V^2=\delta(\delta+\Delta)=w(1-w)D^2$. Dividing by $\delta/V$ gives the relative response $2V^2/(D\delta)=2(1-w)$. For small $w$, a 10 % increase in $V$ raises the whole push by about 20 %. Whether a given functional produces such an increase has to be checked; the two-level model does not predict it.

## Worked example

The example is a zinc-blende crystal model with round parameters, not fitted to GaN. It has s, p and d orbitals on the cation and s and p on the anion, 13 in all, with nearest-neighbour hopping. The reference d level lies at $-16$ eV, the too-shallow one at $-13$ eV. Nothing else changes.

The p levels are 1.6 eV on the anion and 10 eV on the cation. Summing the p-p hopping over the bonds gives a coupling of $\frac43[4.5+2(-0.75)]=4$ eV. The eigenvalues satisfy

$$
E^2-11.6E+(1.6\times10-4^2)=0,
$$

so they are 0 and 11.6 eV, and $E_v=0$. The lower state has a cation amplitude of $-0.4$ times the anion amplitude, hence $a=1/\sqrt{1.16}=0.9285$. The d-free gap is 3.50 eV.

With $V_{pd\sigma}=-1.5$ eV and $V_{pd\pi}=0.7$ eV,

$$
|V_{pd}|=|-2.000-1.078|=3.078\ {\rm eV},\qquad V=0.9285\times3.078=2.858\ {\rm eV}.
$$

The two pushes are

$$
\delta_{\rm deep}=\sqrt{8^2+2.858^2}-8=0.495\ {\rm eV},
$$
$$
\delta_{\rm shallow}=\sqrt{6.5^2+2.858^2}-6.5=0.600\ {\rm eV}.
$$

The gap falls from 3.005 to 2.900 eV. A d level 3 eV too high costs 0.105 eV of gap, about 3.5 % of the reference gap. The d weight rises from 2.9 % to 4.2 %.

Diagonalizing all 13 orbitals gives a loss of 0.104 eV, within the bounds of 0.086 and 0.125 eV from its own d weights. Tests on this larger model also confirm that the conduction edge at $\Gamma$ is unmoved by the d coupling and that the slope of the gap equals $-w$.

The full push in the shallow case is 0.595 eV, slightly below the two-level value. The reason is the antibonding p state at 11.6 eV, which the two-level model omits. It couples to d with $\sqrt{1-a^2}\,|V_{pd}|=1.14$ eV. Eliminating it at the energy of the valence maximum lowers the effective d level by $1.14^2/(11.6-0.6)\simeq0.12$ eV. The push then satisfies $\delta(\delta+13.12)=V^2$, which gives 0.595 eV.

If the shallow d orbital also couples 10 % more strongly, a further 0.12 eV is lost. The 10 % is an assumed value, but it shows that a modest change in coupling can cost as much gap as the 3 eV level error.

## What to do about it

**Estimate the excess before correcting it.** From the semilocal calculation take $w$ and the separation $D$ between the valence maximum and the coupled $t_2$ level at $\Gamma$. Obtain a better separation $D_{\rm ref}$ from a higher-level calculation. At fixed $V$, use $V^2=w(1-w)D^2$ and $\delta=(D-\sqrt{D^2-4V^2})/2$, which follows from $D=\Delta+2\delta$. The excess is

$$
L=wD-\frac{D_{\rm ref}-\sqrt{D_{\rm ref}^2-4V^2}}{2}.
$$

The 13-orbital model serves as a trial. Its shallow case has $w=0.0416$ and $D=14.25$ eV, so $V^2\simeq8.1$ eV². With $D_{\rm ref}=17.03$ eV, the result is $L\simeq0.59-0.49=0.10$ eV, in agreement with the directly computed 0.104 eV.

A measured d peak is a less direct reference, because it also contains the $e$ states and states away from $\Gamma$. The weight $w$ depends strongly on how orbitals are projected, and the formula assumes an orthonormal basis. Only the filled 3d shell belongs in $w$: d-type polarization functions on Ga can carry several times more weight at the valence maximum, and counting them would greatly overstate $L$.

**Do not fit a d-only correction to the gap.** In the usual rotationally averaged DFT+U form, the energy $\frac{U_{\rm eff}}2\sum_i n_i(1-n_i)$ shifts orbital $i$ by $U_{\rm eff}(\frac12-n_i)$, or $-U_{\rm eff}/2$ for a filled orbital. Before self-consistent relaxation, a 3 eV correction needs $U_{\rm eff}\simeq6$ eV. In the model this recovers about 0.1 eV of gap. Even an infinitely deep d level would recover no more than the whole push, 0.60 eV, and would overshoot the reference gap by 0.50 eV because the physical repulsion would be lost as well. Removing the p-d coupling altogether has the same effect: the gap opens for the wrong reason.

**Correct the rest of the gap at its source.** By this estimate the larger part of the error sits in $E_{g0}$. In the model a shift of the d level leaves $E_{g0}$ unchanged. In a self-consistent calculation the density responds to the shift, so the conduction minimum can move as well. A hybrid functional such as HSE06, or a $GW$ calculation, acts on the s and p states as well as on d. Judge the result by the gap and the d position together, at the same geometry, since a change of bond length alters both $V$ and $E_{g0}$.

**Keep to the range of the argument.** The separation into two levels rests on tetrahedral symmetry at $\Gamma$. Away from $\Gamma$ the conduction states do respond to d coupling, by up to 0.08 eV at the three points sampled in the model. In wurtzite GaN the lower symmetry removes the strict protection of the conduction minimum, so there the two-level result is an approximation whose error has not been determined here. The numerical output below gives the remaining values.

## Numbers as computed

```
MODEL INPUTS (eV)
cation s, p levels: 1.5, 10.0
anion s, p levels: -14.5, 1.6
ss sigma: -1.50; pp sigma, pi: 4.50, -0.75
sp, cation s / anion s: 3.0, 2.5
sd sigma: -1.5; pd sigma, pi: -1.5, 0.7
d level deep, shallow: -16.0, -13.0
COUPLING
pp coupling at Gamma: 4.000 eV
d-free valence maximum: 0.000 eV
d-free gap: 3.500 eV
pd coupling at Gamma: 3.0777 eV
anion amplitude: 0.9285
effective coupling V: 2.8576 eV
DEEP d LEVEL
Delta: 16.00 eV
push, two-level: 0.4950 eV
push, V^2/Delta: 0.5104 eV
push, 13 orbitals: 0.4916 eV
d weight, two-level: 2.914 %
d weight, 13 orbitals: 2.874 %
coupled-level separation D, 13 orbitals: 17.032 eV
gap, two-level: 3.0050 eV
gap, 13 orbitals: 3.0084 eV
SHALLOW d LEVEL
Delta: 13.00 eV
push, two-level: 0.6004 eV
push, V^2/Delta: 0.6281 eV
push, 13 orbitals: 0.5954 eV
d weight, two-level: 4.228 %
d weight, 13 orbitals: 4.159 %
coupled-level separation D, 13 orbitals: 14.245 eV
gap, two-level: 2.8996 eV
gap, 13 orbitals: 2.9046 eV
EFFECT OF THE d-LEVEL ERROR
d level too high by: 3.0 eV
extra gap loss, two-level: 0.1054 eV
extra gap loss, 13 orbitals: 0.1038 eV
bounds from d weights: 0.0862 to 0.1248 eV
further loss, V up 10 %, two-level: 0.1197 eV
further loss, V up 10 %, 13 orb.: 0.1176 eV
largest off-Gamma conduction shift: 0.0819 eV
PBE SELF-INTERACTION, MODEL ORBITALS
exponents 2p, 3d: 2.0, 5.0 1/bohr
2p U, dExc/df: 21.30, -15.17 eV
2p level shift: 6.13 eV; energy error: -1.22 eV
3d U, dExc/df: 37.62, -28.91 eV
3d level shift: 8.71 eV; energy error: -3.91 eV
3d shift at half the exponent: 4.25 eV
3d minus 2p shift: 2.58 eV
```
